## Trap-assisted Auger capture by a short-range level

A free electron can fall into an empty deep level and hand the released energy to a second free carrier. Let $N_0$ be the density of empty levels, $n$ and $p$ the densities of free electrons and holes, and write the electron capture rate per volume as $N_0\,c\,n$. If the second carrier is an electron, the rate contains $n^2$; if it is a hole, it contains $np$. Hence

$$c=c_0+T_1n+T_2p ,$$

where $c_0$ belongs to capture processes that do not involve a second free carrier. The terms add because the processes end in different final states and golden-rule rates into different final states add. The task is to find $T_1$ and $T_2$ and their dependence on the depth $E_T$ of the level.

### Premises and conventions

1. Electrons have one isotropic parabolic band of mass $m$ with twofold spin degeneracy. Energies are measured from the band edge.
2. The empty level is neutral and acts on electrons through a zero-range potential with one bound state at $-E_T$. It accepts an electron of either spin. Define $\kappa=\sqrt{2mE_T}/\hbar$.
3. Carriers interact through the static potential $\pm e^2/(4\pi\varepsilon r)$ in SI units, with $\varepsilon=\varepsilon_r\varepsilon_0$ and $e$ the elementary charge. Screening by free carriers is left out. The interaction is treated to first order.
4. The free carriers are uncorrelated and spin-unpolarised. Their initial wave numbers $k$ satisfy $k\ll\kappa$, and the coefficients are evaluated in the limit $k/\kappa\to0$. The final states at energy $E_T$ are empty.
5. Holes have an isotropic parabolic band of mass $m_h$ with twofold spin degeneracy, and the zero-range potential does not act on them.

### One-electron states

For an s wave write $\psi(r)=u(r)/r$. A zero-range potential is equivalent to a boundary condition at the origin,

$$\frac{u'(0)}{u(0)}=-\kappa ,$$

and $u$ obeys the free radial equation for $r>0$. The decaying solution $u\propto e^{-\kappa r}$ satisfies the condition and has energy $-\hbar^2\kappa^2/2m=-E_T$. Normalised, it is

$$\psi_b(r)=\sqrt{\frac{\kappa}{2\pi}}\;\frac{e^{-\kappa r}}{r},$$

since $4\pi\int_0^\infty e^{-2\kappa r}dr=2\pi/\kappa$.

At positive energy $u\propto\sin(kr+\delta)$, and the boundary condition gives $k\cot\delta=-\kappa$, so that $\tan\delta=-k/\kappa$. A free state that is a plane wave of amplitude $V^{-1/2}$ far from the level, in a large volume $V$, therefore has the s-wave part

$$\frac{1}{\sqrt V}\,\frac{\sin(kr+\delta)}{kr}$$

up to a phase. Two cases are needed.

*Initial electrons.* For $k\to0$ at fixed $r$, $\sin(kr+\delta)\to kr-k/\kappa$, and the s-wave part becomes $V^{-1/2}\varphi(r)$ with

$$\varphi(r)=1-\frac{1}{\kappa r}.$$

Parts with angular momentum $l\ge1$ are those of the plane wave and vanish at least as fast as $k/\kappa$ when $\kappa r$ is fixed.

*Final electron.* Energy conservation reads

$$k'^2=\kappa^2+k_1^2+k_2^2 .$$

It has a solution for every pair of initial wave vectors $\mathbf k_1,\mathbf k_2$. The localised level breaks translation symmetry, so no condition on the total wave vector is added. The process thus has no threshold. In the limit of premise 4, $k'=\kappa$ and $\tan\delta=-1$, so $\delta=-\pi/4$. The s-wave part is $V^{-1/2}\chi(r)$, up to a phase, with

$$\chi(r)=\frac{\sin\kappa r-\cos\kappa r}{\sqrt2\,\kappa r}.$$

All s states obey the same boundary condition and are mutually orthogonal. This matters for $\varphi$ and $\psi_b$: an undistorted plane wave in place of $\varphi$ would overlap with the bound state.

### The transition potential

Let electron 1 be captured and electron 2 be excited. The matrix element of the interaction is

$$M=\frac{1}{V^{3/2}}\frac{e^2}{4\pi\varepsilon}\iint \psi_b(r_1)\varphi(r_1)\,\frac{1}{|\mathbf r_1-\mathbf r_2|}\,\varphi(r_2)\,\chi(r_2)\,d^3r_1d^3r_2$$

up to a phase. The s-wave part of the final state suffices, because $\psi_b\varphi$ is spherical, its potential is spherical, and $\varphi(r_2)$ is spherical. The omitted initial parts with $l\ge1$ carry factors $k/\kappa$. The multipole potentials they generate fall at least as $1/r^2$, and their integrals against the oscillating final wave remain finite, so these contributions vanish in the limit.

Use $x=\kappa r_2$ and $s=\kappa r_1$. The average of $1/|\mathbf r_1-\mathbf r_2|$ over angles is the inverse of the larger radius. The two volume elements supply $\kappa^{-6}$, the Coulomb factor supplies $\kappa$, and $e^{-\kappa r_1}/r_1=\kappa e^{-s}/s$ supplies another $\kappa$. Therefore

$$M=\frac{1}{V^{3/2}}\frac{e^2}{4\pi\varepsilon}\sqrt{\frac{\kappa}{2\pi}}\;\frac{J}{\kappa^4},\qquad
J=(4\pi)^2\int_0^\infty \Phi(x)\,\varphi\,\chi\,x^2dx ,$$

with the dimensionless transition potential

$$\Phi(x)=\frac1x\int_0^x(s-1)e^{-s}ds+\int_x^\infty\frac{s-1}{s}\,e^{-s}ds .$$

The factor $(s-1)e^{-s}$ is $s^2\,(e^{-s}/s)(1-1/s)$. Its integral from 0 to $x$ is $-xe^{-x}$, which tends to zero for large $x$: the transition charge vanishes, as orthogonality requires. The first term of $\Phi$ is thus $-e^{-x}$. The second is $e^{-x}-E_1(x)$, with the exponential integral $E_1(x)=\int_x^\infty e^{-s}ds/s$. The sum is

$$\Phi(x)=-E_1(x).$$

The potential that excites the second carrier is confined to distances of order $1/\kappa$.

### The radial integral

Insert $\varphi$ and $\chi$:

$$J=-\frac{(4\pi)^2}{\sqrt2}\int_0^\infty E_1(x)\,g(x)\,dx,\qquad g(x)=(x-1)(\sin x-\cos x).$$

The primitive of $g$ that vanishes at $x=0$ is

$$G(x)=2\sin x-x(\sin x+\cos x),$$

as differentiation confirms. Since $E_1'(x)=-e^{-x}/x$, integration by parts gives

$$\int_0^\infty E_1g\,dx=\int_0^\infty\frac{e^{-x}}{x}G(x)\,dx .$$

The boundary terms vanish: near zero $G$ is proportional to $x$ while $E_1$ grows logarithmically, and at infinity $E_1$ decays exponentially.

For the first part of $G$, define $A(\beta)=\int_0^\infty e^{-x}\sin(\beta x)\,dx/x$. Then $A(0)=0$ and $A'(\beta)=\int_0^\infty e^{-x}\cos(\beta x)\,dx=1/(1+\beta^2)$, hence $A(\beta)=\arctan\beta$. The second part is $\int_0^\infty e^{-x}(\sin x+\cos x)\,dx=1$. Together,

$$\int_0^\infty E_1g\,dx=2\arctan1-1=\frac{\pi-2}{2},\qquad
|J|^2=32\pi^4(\pi-2)^2 .$$

The squared matrix element becomes

$$|M|^2=\frac{1}{V^3}\,\frac{\pi(\pi-2)^2e^4}{\varepsilon^2\kappa^7}.$$

### Rate and spin counting

The final free electron keeps its spin. Per spin, the number of states below wave number $k'$ is $Vk'^3/(6\pi^2)$, so the density of states in energy at $k'=\kappa$ is

$$\rho=\frac{Vm\kappa}{2\pi^2\hbar^2}.$$

The golden rule gives a rate $W/V^2$ for one pair and one specified captured electron:

$$\frac{W}{V^2}=\frac{2\pi}{\hbar}|M|^2\rho,\qquad
W=(\pi-2)^2\,\frac{me^4}{\varepsilon^2\hbar^3\kappa^6}.$$

Now sum over pairs.

- *Opposite spins.* There are $(nV/2)^2$ pairs. Either electron can be captured. The two outcomes differ in the spin of the bound electron, so their rates add. The contribution per empty level is $2(n/2)^2W=n^2W/2$.
- *Equal spins.* Antisymmetry makes the amplitude the difference between capturing electron 1 and capturing electron 2. In the limit $k\to0$ both initial orbitals become the same function, and the difference vanishes.

The total rate per empty level is $T_1n^2$, whence

$$\boxed{T_1=\frac{(\pi-2)^2}{2}\,\frac{me^4}{\varepsilon^2\hbar^3\kappa^6}}$$

The sum used the density and not the shape of the energy distribution. In the limit of premise 4 the coefficient is therefore the same for Boltzmann and Fermi–Dirac electrons. It does not depend on temperature if $m$, $\varepsilon$ and $E_T$ are held fixed.

### Energy given to a hole

The transition potential of the captured electron is again $\Phi$, with the opposite sign for a hole; the sign drops out of the rate. The initial hole wave tends to $V^{-1/2}$, and the final hole has wave number

$$k_h=\frac{\sqrt{2m_hE_T}}{\hbar}=\beta\kappa,\qquad \beta=\sqrt{m_h/m}.$$

The product $\varphi\chi$ in $J$ is replaced by $\sin(\beta x)/(\beta x)$, the s-wave part of the final plane wave. The primitive of $x\sin\beta x$ that vanishes at zero is $\sin(\beta x)/\beta^2-x\cos(\beta x)/\beta$. Integration by parts as before gives

$$|J_h|=(4\pi)^2\frac{F}{\beta^2},\qquad F=\frac{\arctan\beta}{\beta}-\frac{1}{1+\beta^2}.$$

The hole density of states per spin is $Vm_hk_h/(2\pi^2\hbar^2)=\beta^3\rho$. Electron and hole are distinguishable and each keeps its spin, so all $npV^2$ pairs contribute with one outcome each:

$$T_2=\frac{2\pi}{\hbar}\,V^2|M_h|^2\beta^3\rho
=\frac{8F^2}{\beta}\,\frac{me^4}{\varepsilon^2\hbar^3\kappa^6}.$$

Here $M_h$ is $M$ with $J$ replaced by $J_h$. For equal masses $\beta=1$ and $F=(\pi-2)/4$, which gives $T_2=T_1$.

### Scaling with depth

With $\kappa^6=8m^3E_T^3/\hbar^6$ the electron coefficient reads

$$T_1=\frac{(\pi-2)^2}{16}\,\frac{e^4\hbar^3}{\varepsilon^2m^2E_T^3}.$$

Thus $T_1\propto E_T^{-3}$ at fixed mass and dielectric constant. Since $\beta$ does not depend on $E_T$, $T_2$ follows the same law. The origin of the power can be read from the steps: $|M|^2$ supplies $\kappa^{-7}$ and the density of final states supplies $\kappa$. A deeper level has a more compact transition charge and ejects a faster carrier, and the resulting loss in the squared matrix element outweighs the gain in final states.

### Illustration: a gold level in heavily doped n-type silicon

Take a model gold level in silicon with an assumed depth $E_T=$ 0.5 eV below the conduction band. Let the isotropic masses be assumed as $m=$ 0.3 $m_e$ and $m_h=$ 0.5 $m_e$, where $m_e$ is the free-electron mass. The static dielectric constant is 11.7 (300 K; compiled value, Ioffe Institute). The given conditions are $T=$ 300 K, $n=$ 10¹⁹ cm⁻³ and an injected hole density $p=$ 10¹⁷ cm⁻³.

The inverse decay length is $\kappa=$ 1.98 nm⁻¹. The common factor is

$$\frac{me^4}{\varepsilon^2\hbar^3\kappa^6}=2.34 × 10⁻²⁸\ \text{cm}^6\,\text{s}^{-1}.$$

The mass ratio gives $\beta=$ 1.29 and $F=$ 0.331. The coefficients and their contributions to $c$ are:

| Second carrier | Coefficient (cm⁶ s⁻¹) | Contribution to $c$ (cm³ s⁻¹) |
|---|---|---|
| electron | $T_1=$ 1.53 × 10⁻²⁸ | $T_1n=$ 1.53 × 10⁻⁹ |
| hole | $T_2=$ 1.59 × 10⁻²⁸ | $T_2p=$ 1.59 × 10⁻¹¹ |

Under these conditions the electron term is the larger one. Through it alone, an empty level captures an electron at the rate $T_1n^2$, which corresponds to a mean time of 65.5 ps. At half the depth, 0.250 eV, the coefficient would be $T_1=$ 1.22 × 10⁻²⁷ cm⁶ s⁻¹, eight times as large.

The limit $k/\kappa\to0$ replaces two energy ratios by zero. In this model they are $k_BT/E_T=$ 0.0517 and $E_F/E_T=$ 0.113, where $E_F=\hbar^2(3\pi^2n)^{2/3}/2m$ is the zero-temperature Fermi energy of the electrons. The values of $T_1$ and $T_2$ are the leading terms for the model level with the assumed depth and masses.